**Guaranteed Fourier bounds on the permittivity of a voxel film**

For a unit mean field \(\mathbf E\), the program tests \((\mathbf E\cdot\langle\mathbf d\rangle)^2/\langle|\mathbf d|^2/\varepsilon\rangle\le k\le\langle\varepsilon|\mathbf e|^2\rangle\). Here \(k\) is the effective relative permittivity, \(\varepsilon\) the voxel permittivity, \(\mathbf e\) a curl-free trial field with mean \(\mathbf E\), and \(\mathbf d\) a divergence-free trial flux. It asserts that the doubled-grid averages agree with Gauss quadrature, that the gap splits correctly into field and flux errors for a laminate, and that the bounds enclose the known checkerboard value. For the porous film, it asserts that the Fourier intervals are consistent with finite-element and face-flux bounds computed without reflection. It also asserts that reflection makes the lower electrode plane an equipotential, and that the sensitivity formula agrees with finite differences. The output shows the normal-direction gap falling from 0.160 to 0.058 as the grid goes from one to three points per voxel edge, with final bounds of 2.3576 and 2.4155. The last block of output sizes effects outside the bounds, using rough inputs.

## Numerical verification

```python
# RESULT UNDER TEST
# For a periodic voxel medium of relative permittivity eps and unit mean field E,
#   (E.<d>)^2 / <|d|^2/eps>  <=  k  <=  <eps |e|^2>
# for every curl-free e with mean E and every divergence-free d.
# k: effective relative permittivity; < >: cell average; e: trial field;
# d: trial flux (displacement / eps0). Trial fields are trigonometric polynomials
# made by Fourier projection, and their averages over voxels are exact.
# A film between electrodes becomes periodic by reflection in an electrode.
# Lengths inside the solvers are in sub-voxels; arrays are ordered x, y, z.
from functools import lru_cache
from itertools import product
import numpy as np
from scipy import constants, sparse
from scipy.fft import fftn, ifftn

AXES = (1, 2, 3)


def conjugate_gradient(apply, rhs, rtol=1e-7, maxiter=3000):
    x, r = np.zeros_like(rhs), rhs.copy()
    p, rr = r.copy(), np.vdot(r, r)
    start, count = rr, 0
    while rr > rtol**2 * start and count < maxiter:
        q = apply(p)
        step = rr / np.vdot(p, q)
        x = x + step * p
        r = r - step * q
        new = np.vdot(r, r)
        p = r + (new / rr) * p
        rr = new
        count += 1
    return x, count


@lru_cache(maxsize=None)
def wavevectors(shape):
    q = np.array(np.meshgrid(*[np.fft.fftfreq(n) for n in shape], indexing="ij"))
    keep = (np.abs(q) < 0.499999).all(axis=0)      # drops Nyquist modes
    q2 = (q**2).sum(axis=0)
    q2[0, 0, 0] = 1.0
    return q, keep, q2


def project(field, kind):
    """Zero-mean curl-free or divergence-free part of a sampled field."""
    q, keep, q2 = wavevectors(field.shape[1:])
    f = fftn(field, axes=AXES) * keep
    longitudinal = q * ((q * f).sum(axis=0) / q2)
    out = longitudinal if kind == "curl-free" else f - longitudinal
    out[:, 0, 0, 0] = 0.0
    return ifftn(out, axes=AXES).real


def double_grid_indices(shape):
    rows = [np.rint(np.fft.fftfreq(n) * n).astype(int) % (2 * n) for n in shape]
    return np.ix_(range(3), *rows)


def to_double_grid(field):
    shape = field.shape[1:]
    big = np.zeros((3,) + tuple(2 * n for n in shape), complex)
    big[double_grid_indices(shape)] = fftn(field, axes=AXES) * wavevectors(shape)[1]
    return 8 * ifftn(big, axes=AXES).real


def exact_weight(values):
    """Band-limited voxel function: exact for products of two trial fields."""
    big = np.tile(fftn(values), (2, 2, 2))
    for axis, n in enumerate(values.shape):
        form = np.ones(3, int)
        form[axis] = 2 * n
        big = big * np.sinc(np.fft.fftfreq(2 * n) * 2).reshape(form)
    return 8 * ifftn(big).real


def energy(values, field):
    return np.mean(exact_weight(values) * (to_double_grid(field)**2).sum(axis=0))


def minimise(apply_weight, kind, shape, axis, rtol=1e-7, maxiter=3000):
    """Minimise a weighted energy over fields of the given kind, unit mean."""
    mean = np.zeros((3,) + shape)
    mean[axis] = 1.0
    fluctuation, count = conjugate_gradient(
        lambda p: project(apply_weight(p), kind),
        -project(apply_weight(mean), kind), rtol, maxiter)
    return mean + fluctuation, count


def collocated_field(eps, axis=2, maxiter=3000):
    return minimise(lambda f: eps * f, "curl-free", eps.shape, axis, maxiter=maxiter)


def trial_fields(e_approx, d_approx, axis):
    e = project(e_approx, "curl-free")
    e[axis] += 1.0
    d = project(d_approx, "divergence-free")
    d += d_approx.mean(axis=AXES)[:, None, None, None]
    return e, d


def bracket(eps, e_approx, axis=2):
    e, d = trial_fields(e_approx, eps * e_approx, axis)
    return d[axis].mean()**2 / energy(1 / eps, d), energy(eps, e)


def refine(values, r):
    for axis in range(3):
        values = np.repeat(values, r, axis=axis)
    return values


def reflect(film):
    return np.concatenate([film, film[:, :, ::-1]], axis=2)


# ---------- quadrature inside voxels, independent of the doubled grid ----------
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(10)


def at_gauss_points(field):
    out = fftn(field, axes=AXES) / field[0].size
    for axis, n in enumerate(field.shape[1:]):
        k = np.fft.fftfreq(n) * n
        y = (np.arange(n)[:, None] + GAUSS_X / 2).ravel() / n
        out = np.tensordot(out, np.exp(2j * np.pi * np.outer(k, y)), axes=(axis + 1, 0))
        out = np.moveaxis(out, -1, axis + 1)
    return out.real


def gauss_average(values, shape):
    w = [np.tile(GAUSS_W / 2, n) / n for n in shape]
    return np.einsum("xyz,x,y,z->", values, *w)


rng = np.random.default_rng(7)
shape = (5, 4, 6)
eps = rng.uniform(1, 6, shape)
e, d = trial_fields(rng.normal(size=(3,) + shape),
                    2 + rng.normal(size=(3,) + shape), 2)
eg, dg, epsg = at_gauss_points(e), at_gauss_points(d), refine(eps, 10)
U, V, S = energy(eps, e), energy(1 / eps, d), d[2].mean()
U_quad = gauss_average(epsg * (eg**2).sum(0), shape)
V_quad = gauss_average((dg**2).sum(0) / epsg, shape)
S_quad = gauss_average((eg * dg).sum(0), shape)
gap_quad = gauss_average(epsg * ((eg - S / V * dg / epsg)**2).sum(0), shape)
assert np.allclose([U, V, S, U - S**2 / V], [U_quad, V_quad, S_quad, gap_quad],
                   rtol=1e-9)
quad_error = max(abs(U / U_quad - 1), abs(V / V_quad - 1))

# Laminate with known exact field: the gap splits into two field errors.
shape = (4, 3, 6)
eps = np.broadcast_to(rng.uniform(1, 6, 6), shape).copy()
k_laminate = 1 / np.mean(1 / eps)
e, d = trial_fields(rng.normal(size=(3,) + shape),
                    2 + rng.normal(size=(3,) + shape), 2)
eg, dg, epsg = at_gauss_points(e), at_gauss_points(d), refine(eps, 10)
true_e = np.zeros_like(eg)
true_e[2] = k_laminate / epsg
U, V, S = energy(eps, e), energy(1 / eps, d), d[2].mean()
field_error = gauss_average(epsg * ((eg - true_e)**2).sum(0), shape)
flux_error = gauss_average(((S / V * dg - epsg * true_e)**2).sum(0) / epsg, shape)
assert np.isclose(U - k_laminate, field_error, rtol=1e-9)
assert np.isclose(k_laminate - S**2 / V, flux_error, rtol=1e-9)

print("TESTS ON KNOWN CASES")
print(f"exact averages vs Gauss quadrature, relative difference: {quad_error:.1e}")
tile = np.array([[1.0, 5.0], [5.0, 1.0]])
k_board = np.sqrt(5.0)
print(f"checkerboard permittivities 1 and 5, exact k: {k_board:.4f}")
old_gap = np.inf
for r in (8, 16, 32):
    board = np.repeat(np.repeat(tile, r, 0), r, 1)[:, :, None]
    e, _ = collocated_field(board, 0)
    low, up = bracket(board, e, 0)
    raw = np.mean(board * (e**2).sum(0))
    assert low < k_board < up and up - low < old_gap
    old_gap = up - low
    print(f"  {2*r} points per side: lower {low:.4f}, upper {up:.4f}, collocated {raw:.4f}")

# ---------- porous film, rough values typical of organosilicate low-k ----------
THICKNESS, VOXEL, PORE_RADIUS, SKIN = 12.0, 0.75, 1.5, 1.5       # nm
K_SKELETON, K_PORE, K_SKIN, POROSITY = 3.0, 1.0, 5.0, 0.30


def pore_mask(centres, spacing):
    n = round(THICKNESS / spacing)
    x = (np.arange(n) + 0.5) * spacing
    mask = np.zeros((n, n, n), bool)
    for c in centres:
        dx, dy = [(x - c[i]) - THICKNESS * np.round((x - c[i]) / THICKNESS)
                  for i in (0, 1)]
        dz = x - c[2]
        mask |= (dx[:, None, None]**2 + dy[None, :, None]**2
                 + dz[None, None, :]**2) < PORE_RADIUS**2
    mask[:, :, x > THICKNESS - SKIN] = False
    return mask


def porosity(mask):
    return mask.mean() * THICKNESS / (THICKNESS - SKIN)


def draw_pores(seed):
    generator, centres = np.random.default_rng(seed), []
    while not centres or porosity(pore_mask(centres, VOXEL)) < POROSITY:
        centres.append(generator.uniform(0, 1, 3)
                       * np.array([THICKNESS, THICKNESS, THICKNESS - SKIN]))
    return centres


def film_permittivity(mask, spacing):
    film = np.where(mask, K_PORE, K_SKELETON)
    film[:, :, (np.arange(film.shape[2]) + 0.5) * spacing > THICKNESS - SKIN] = K_SKIN
    return film


# ---------- independent capacitor solvers on the film without reflection ----------
def element_upper_bound(film):
    """Conforming trilinear potential between two electrodes."""
    nx, ny, nz = film.shape
    stiff = np.array([[1.0, -1], [-1, 1]])
    mass = np.array([[2.0, 1], [1, 2]]) / 6
    local = (np.kron(np.kron(stiff, mass), mass) + np.kron(np.kron(mass, stiff), mass)
             + np.kron(np.kron(mass, mass), stiff))
    i, j, l = [a.ravel() for a in np.indices(film.shape)]
    nodes = np.array([(((i + a) % nx) * ny + (j + b) % ny) * (nz + 1) + l + c
                      for a, b, c in product((0, 1), repeat=3)]).T
    rows, cols = np.repeat(nodes, 8, axis=1), np.tile(nodes, (1, 8))
    data = film.ravel()[:, None] * local.ravel()[None, :]
    size = nx * ny * (nz + 1)
    matrix = sparse.coo_matrix((data.ravel(), (rows.ravel(), cols.ravel())),
                               shape=(size, size)).tocsr()
    height = np.tile(np.arange(nz + 1), nx * ny)
    free = np.flatnonzero((height > 0) & (height < nz))
    u = height / nz
    inner = matrix[free][:, free]
    change, _ = conjugate_gradient(lambda p: inner @ p, -(matrix @ u)[free], 1e-9)
    u[free] += change
    return u @ (matrix @ u) * nz / (nx * ny)


def face_flux_lower_bound(film):
    """Conservative face fluxes, linear inside each voxel."""
    def joined(a, b):
        return 2 * a * b / (a + b)
    gx, gy = [joined(film, np.roll(film, -1, a)) for a in (0, 1)]
    gz = joined(film[:, :, :-1], film[:, :, 1:])

    def fluxes(u, top):
        fx, fy = gx * (u - np.roll(u, -1, 0)), gy * (u - np.roll(u, -1, 1))
        fz = np.concatenate([-2 * film[:, :, :1] * u[:, :, :1],
                             gz * (u[:, :, :-1] - u[:, :, 1:]),
                             2 * film[:, :, -1:] * (u[:, :, -1:] - top)], axis=2)
        return fx, fy, fz

    def divergence(f):
        return (f[0] - np.roll(f[0], 1, 0) + f[1] - np.roll(f[1], 1, 1)
                + f[2][:, :, 1:] - f[2][:, :, :-1])
    u, _ = conjugate_gradient(lambda p: divergence(fluxes(p, 0.0)),
                              -divergence(fluxes(np.zeros_like(film), 1.0)), 1e-12)
    f = fluxes(u, 1.0)
    assert np.abs(divergence(f)).max() < 1e-8 * np.abs(f[2]).max()
    pairs = [(np.roll(f[0], 1, 0), f[0]), (np.roll(f[1], 1, 1), f[1]),
             (f[2][:, :, :-1], f[2][:, :, 1:])]
    squared = sum((a * a + a * b + b * b) / 3 for a, b in pairs)
    return f[2].mean()**2 / np.mean(squared / film)


def electrode_plane_potential(e):
    """Potential fluctuation on the lower cell face, unit mean field."""
    q, keep, q2 = wavevectors(e.shape[1:])
    f = fftn(e, axes=AXES) * keep
    phi = 1j * (q * f).sum(0) / (2 * np.pi * q2)
    phi[0, 0, 0] = 0.0
    plane = (phi * np.exp(-1j * np.pi * q[2])).sum(axis=2) / e.shape[3]
    return ifftn(plane).real


centres = draw_pores(1)
mask = pore_mask(centres, VOXEL)
film = film_permittivity(mask, VOXEL)
cell = reflect(film)
arithmetic, harmonic = cell.mean(), 1 / np.mean(1 / cell)
print("POROUS FILM, INPUTS")
print(f"thickness and lateral period {THICKNESS} nm, voxel {VOXEL} nm, skin {SKIN} nm")
print(f"pore diameter {2*PORE_RADIUS} nm, pores drawn {len(centres)}, "
      f"porosity below skin {porosity(mask):.4f}")
print(f"permittivities: skeleton {K_SKELETON}, pore {K_PORE}, skin {K_SKIN}")
print(f"constant-field bounds: lower {harmonic:.4f}, upper {arithmetic:.4f}")

print("NORMAL PERMITTIVITY, FOURIER BOUNDS")
results, fields = {}, {}
for r in (1, 2, 3):
    fine = refine(cell, r)
    fields[r], count = collocated_field(fine)
    results[r] = bracket(fine, fields[r])
    raw = np.mean(fine * (fields[r]**2).sum(0))
    low, up = results[r]
    print(f"  {r} points per voxel edge: lower {low:.4f}, upper {up:.4f}, "
          f"gap {up-low:.4f}, collocated {raw:.4f}, iterations {count}")
gaps = [results[r][1] - results[r][0] for r in (1, 2, 3)]
assert gaps[0] > gaps[1] > gaps[2] > 0
low, up = results[3]
assert harmonic < low < up < arithmetic
print(f"certified relative energy-norm field error below {np.sqrt((up-low)/low):.3f}")

fem, face = element_upper_bound(refine(film, 2)), face_flux_lower_bound(refine(film, 2))
assert face < fem
best_low, best_up = max(low, face), min(up, fem)
assert best_low < best_up
for r in results:
    assert results[r][0] <= best_up and results[r][1] >= best_low
print(f"independent capacitor solvers: lower {face:.4f}, upper {fem:.4f}")
print(f"intersection of both brackets: lower {best_low:.4f}, upper {best_up:.4f}")

print("EARLY STOPPING, 1 point per voxel edge")
for stop in (0, 1, 3):
    e, _ = collocated_field(cell, maxiter=stop)
    early = bracket(cell, e)
    assert early[0] <= best_up and early[1] >= best_low
    print(f"  after {stop} iterations: lower {early[0]:.4f}, upper {early[1]:.4f}")


def exact_operator(values):
    weight, index = exact_weight(values), double_grid_indices(values.shape)
    keep = wavevectors(values.shape)[1]

    def apply(field):
        big = fftn(weight * to_double_grid(field), axes=AXES)
        return ifftn(big[index] * keep / 8, axes=AXES).real
    return apply


e_best, _ = minimise(exact_operator(cell), "curl-free", cell.shape, 2)
d_best, _ = minimise(exact_operator(1 / cell), "divergence-free", cell.shape, 2)
opt_low, opt_up = 1 / energy(1 / cell, d_best), energy(cell, e_best)
assert results[1][0] <= opt_low + 1e-9 and opt_up <= results[1][1] + 1e-9
assert opt_low <= best_up and opt_up >= best_low
print(f"  best fields in same space: lower {opt_low:.4f}, upper {opt_up:.4f}")

print("ROLE OF THE REFLECTION, 2 points per voxel edge")
stack = refine(film, 2)
e_stack, _ = collocated_field(stack)
stack_bounds = bracket(stack, e_stack)
voltage_units = stack.shape[2]
with_reflection = np.abs(electrode_plane_potential(fields[2])).max() / voltage_units
without = np.ptp(electrode_plane_potential(e_stack)) / voltage_units
assert with_reflection < 1e-9 and without > 1e-3
print(f"electrode potential error / applied voltage, reflected: {with_reflection:.1e}")
print(f"electrode potential variation / voltage, plain stacking: {without:.4f}")
print(f"plain stacking: lower {stack_bounds[0]:.4f}, upper {stack_bounds[1]:.4f}")

fine = refine(cell, 2)
e_x, _ = collocated_field(fine, 0)
in_plane = bracket(fine, e_x, 0)
print(f"in-plane x permittivity: lower {in_plane[0]:.4f}, upper {in_plane[1]:.4f}")
to_capacitance = constants.epsilon_0 / (THICKNESS * 1e-9) * 1e3
print(f"capacitance per area, Fourier bounds: {low*to_capacitance:.4f} to "
      f"{up*to_capacitance:.4f} fF/um^2")

# ---------- size of effects outside the model ----------
e1 = fields[1]
square = (e1**2).sum(0)
skeleton = cell == K_SKELETON


def collocated_energy(values):
    field, _ = collocated_field(values)
    return np.mean(values * (field**2).sum(0))


slope = np.mean(skeleton * square)
difference = (collocated_energy(cell + 0.01 * skeleton)
              - collocated_energy(cell - 0.01 * skeleton)) / 0.02
assert np.isclose(slope, difference, rtol=1e-3)
pores = cell == K_PORE
touching = np.zeros_like(pores)
for axis, shift in product(range(3), (-1, 1)):
    touching |= np.roll(pores, shift, axis)
wall_change = np.mean(0.1 * cell * square * (skeleton & touching))

middles = []
for seed in range(1, 7):
    sample = reflect(film_permittivity(pore_mask(draw_pores(seed), VOXEL), VOXEL))
    e, _ = collocated_field(sample)
    middles.append(np.mean(bracket(sample, e)))
fine_mask = pore_mask(centres, VOXEL / 2)
fine_image = reflect(film_permittivity(fine_mask, VOXEL / 2))
e, _ = collocated_field(fine_image)
image_bounds = bracket(fine_image, e)

k_mid = (low + up) / 2
VOLTAGE, BREAKDOWN, BARRIER = 0.7, 5.0, 3.0            # V, MV/cm, eV
SCREENING, WATER_FRACTION, K_WATER = 0.05, 0.01, 80.0  # nm, volume fraction, 1
THERMAL, HEATING, LEAKAGE, FREQUENCY = 1e-4, 80.0, 1e-9, 1e9  # 1/K, K, A/cm2, Hz
mean_field = VOLTAGE / (THICKNESS * 1e-7) / 1e6
peak_field = mean_field * np.sqrt((fields[2]**2).sum(0).max())
water_change = 3 * WATER_FRACTION * k_mid * (K_WATER - k_mid) / (K_WATER + 2 * k_mid)
thermal_change = slope * K_SKELETON * THERMAL * HEATING
root_mass = np.sqrt(2 * constants.m_e * constants.e) / constants.hbar
exponent = (2 * root_mass * THICKNESS * 1e-9 * 2 / 3
            * (BARRIER**1.5 - (BARRIER - VOLTAGE)**1.5) / VOLTAGE)
displacement = (2 * np.pi * FREQUENCY * constants.epsilon_0 * k_mid
                * mean_field * 1e8) / 1e4
assert peak_field < BREAKDOWN and LEAKAGE < 1e-3 * displacement

print("EFFECTS OUTSIDE THE BOUNDS (rough inputs)")
print(f"bracket midpoint {k_mid:.4f}, half gap {(up-low)/2:.4f}")
print(f"six pore samples: mean {np.mean(middles):.4f}, "
      f"standard deviation {np.std(middles, ddof=1):.4f}")
print(f"image with {VOXEL/2} nm voxels: porosity {porosity(fine_mask):.4f}, "
      f"lower {image_bounds[0]:.4f}, upper {image_bounds[1]:.4f}")
print(f"dk/d(skeleton permittivity), coarsest grid: field formula {slope:.5f}, difference {difference:.5f}")
print(f"10% higher permittivity in pore-wall voxels, first-order estimate: dk = {wall_change:.4f}")
print(f"compact water spheres in the averaged medium, volume fraction {WATER_FRACTION}, permittivity {K_WATER}: "
      f"dk = {water_change:.4f}")
print(f"heating {HEATING} K at {THERMAL} per K: dk = {thermal_change:.4f}")
print(f"electrode screening {SCREENING} nm each side: relative capacitance loss "
      f"{2*SCREENING*k_mid/(THICKNESS+2*SCREENING*k_mid):.4f}")
print(f"at {VOLTAGE} V: mean field {mean_field:.3f} MV/cm, grid maximum (in a pore) "
      f"{peak_field:.3f} MV/cm, breakdown about {BREAKDOWN} MV/cm")
print(f"tunnelling, barrier {BARRIER} eV: log10(transmission) = "
      f"{-exponent/np.log(10):.1f}")
print(f"leakage {LEAKAGE:.0e} A/cm2 / displacement current at {FREQUENCY:.0e} Hz: "
      f"{LEAKAGE/displacement:.1e}")
print("all assertions hold")
```

Output:

```
TESTS ON KNOWN CASES
exact averages vs Gauss quadrature, relative difference: 7.8e-16
checkerboard permittivities 1 and 5, exact k: 2.2361
  16 points per side: lower 2.0753, upper 2.3768, collocated 2.2532
  32 points per side: lower 2.1434, upper 2.3184, collocated 2.2418
  64 points per side: lower 2.1842, upper 2.2832, collocated 2.2379
POROUS FILM, INPUTS
thickness and lateral period 12.0 nm, voxel 0.75 nm, skin 1.5 nm
pore diameter 3.0 nm, pores drawn 40, porosity below skin 0.3058
permittivities: skeleton 3.0, pore 1.0, skin 5.0
constant-field bounds: lower 2.0200, upper 2.7148
NORMAL PERMITTIVITY, FOURIER BOUNDS
  1 points per voxel edge: lower 2.2863, upper 2.4464, gap 0.1601, collocated 2.4043, iterations 16
  2 points per voxel edge: lower 2.3414, upper 2.4219, gap 0.0805, collocated 2.3979, iterations 15
  3 points per voxel edge: lower 2.3576, upper 2.4155, gap 0.0579, collocated 2.3982, iterations 15
certified relative energy-norm field error below 0.157
independent capacitor solvers: lower 2.3870, upper 2.4064
intersection of both brackets: lower 2.3870, upper 2.4064
EARLY STOPPING, 1 point per voxel edge
  after 0 iterations: lower 2.2757, upper 2.7148
  after 1 iterations: lower 2.2883, upper 2.4739
  after 3 iterations: lower 2.2861, upper 2.4471
  best fields in same space: lower 2.3081, upper 2.4392
ROLE OF THE REFLECTION, 2 points per voxel edge
electrode potential error / applied voltage, reflected: 1.3e-17
electrode potential variation / voltage, plain stacking: 0.0348
plain stacking: lower 2.3387, upper 2.4216
in-plane x permittivity: lower 2.5411, upper 2.6152
capacitance per area, Fourier bounds: 1.7395 to 1.7822 fF/um^2
EFFECTS OUTSIDE THE BOUNDS (rough inputs)
bracket midpoint 2.3865, half gap 0.0289
six pore samples: mean 2.3909, standard deviation 0.0140
image with 0.375 nm voxels: porosity 0.3054, lower 2.3496, upper 2.4330
dk/d(skeleton permittivity), coarsest grid: field formula 0.58545, difference 0.58545
10% higher permittivity in pore-wall voxels, first-order estimate: dk = 0.0824
compact water spheres in the averaged medium, volume fraction 0.01, permittivity 80.0: dk = 0.0655
heating 80.0 K at 0.0001 per K: dk = 0.0141
electrode screening 0.05 nm each side: relative capacitance loss 0.0195
at 0.7 V: mean field 0.583 MV/cm, grid maximum (in a pore) 1.278 MV/cm, breakdown about 5.0 MV/cm
tunnelling, barrier 3.0 eV: log10(transmission) = -86.9
leakage 1e-09 A/cm2 / displacement current at 1e+09 Hz: 1.3e-12
all assertions hold
```
